# Tung's Bond-Polarization Barrier Formula: Effects of Bond Density and Length, part 2

How does the barrier $\Phi_B$ between a metal (work function $\Phi$) and an n-type semiconductor (gap $E$, affinity $\chi$) depend on the bonds joining them? $\Phi_B$ runs from the Fermi level to the conduction-band edge beyond the dipole layer; its slope is $\gamma=\partial\Phi_B/\partial\Phi$.

Algebra uses atomic units; in eV and Å, each product of two charges carries 14.40 eV Å.

The bonds form a square lattice of density $N$, spacing $a=N^{-1/2}$ and lattice vectors $\mathbf R$, joining metal sites at $z=0$ to semiconductor sites at $z=d$. Assumptions cited below:

- **A2:** $p$ electrons per bond pass to the metal site, only within the bond, which need not be in equilibrium with the metal behind it.
- **A4:** charges are points, screened by one constant $\varepsilon$; images in the metal are omitted.
- **A6:** the energy has a minimum when every bond carries the same charge.

**Lemma 1** takes site energies from band energies, fitting a parabola at charges $\pm1$:
$$U_S(Q)=\left(\chi+\tfrac E2\right)Q+\tfrac12EQ^2 .$$

**Lemma 3:**
$$p=\frac{\Phi-\chi-E/2}{E+\kappa}.$$

**Lemma 4:** the potential step is
$$\Delta=Wp,\qquad W=\frac{4\pi Nd}{\varepsilon}.$$

**Theorem 1:** under all the assumptions,
$$\Phi_B=\gamma(\Phi-\chi)+(1-\gamma)\frac E2,\qquad
\gamma=1-\frac{4\pi Nd}{\varepsilon(E+\kappa)} .$$
Equivalently, $\Phi_B=\Phi-\chi-Wp$.

**Remark 3**, the near-neighbour estimate, replaces $\kappa$ by
$$\kappa_{nn}=\frac4{\varepsilon a}-\frac2{\varepsilon d}.$$

With $t=d\sqrt N$, integer vectors $\mathbf n$, $n=|\mathbf n|$, and a prime omitting $\mathbf n=0$, the Coulomb sum is
$$\kappa=\frac{2\sqrt N}\varepsilon D(t),\qquad
D(t)=-\frac1t+\sum_{\mathbf n\ne0}\left(\frac1n-\frac1{\sqrt{n^2+t^2}}\right).$$

**Lemma 5:** for every $t>0$,
$$D(t)=2\pi t-C-s(t),\qquad s(t)=\sum_{\mathbf n}{}'\,\frac{e^{-2\pi nt}}n,$$
where $C=3.9003$. Its proof uses the Gaussian representation $1/r=\pi^{-1/2}\int_0^\infty u^{-1/2}e^{-ur^2}\,\mathrm du$ and $\theta(u)=\sum_{\mathbf n}e^{-un^2}$, including $\mathbf n=0$, and defines
$$-C=\frac1{\sqrt\pi}\int_0^\infty\frac{\mathrm du}{\sqrt u}\left[\theta(u)-1-\frac\pi u\right].$$

**Worked interface:** $E=4$ eV, $\chi=3$ eV, $\varepsilon=10$, $N=0.05$ Å$^{-2}$, $d=2.5$ Å, giving $W=2.262$ eV, $E+\kappa=3.659$ eV and $\gamma=0.382$.

**Remark 4 (meaning of $C$).** Multiply each $1/n$ by $e^{-\alpha n^2}$ and subtract the same quantity spread uniformly over the plane. The Gaussian representation gives

$$\sum_{\mathbf n}{}'\frac{e^{-\alpha n^2}}n-\int\frac{e^{-\alpha r^2}}r\,\mathrm d^2r
=\frac1{\sqrt\pi}\int_0^\infty\frac{\mathrm du}{\sqrt u}\left[\theta(u+\alpha)-1-\frac\pi{u+\alpha}\right],$$

which tends to $-C$ as $\alpha\to0$. Thus $-C$ is the potential at a lattice site due to all other unit charges and a neutralizing background.

### Theorem 2: the barrier slope as a ratio

*Define the local stiffness*

$$Y=E-\frac{2\sqrt N}\varepsilon\,[C+s(t)] .$$

*Then $E+\kappa=Y+W$ and*

$$\boxed{\gamma=\frac Y{Y+W}.}$$

*Proof.* The term $2\pi t$ of Lemma 5 contributes $(2\sqrt N/\varepsilon)\,2\pi d\sqrt N=4\pi Nd/\varepsilon=W$ to $\kappa$. The other terms combine with $E$ to give $Y$. Hence $\gamma=1-W/(Y+W)=Y/(Y+W)$. $\square$

The same $W$ now appears twice. It produces the potential step, and it also opposes further transfer, because an electron moving along a bond must cross the step made by all bonds. Writing Lemma 3 as $Yp+Wp=\Phi-\chi-E/2$ and using $\Phi_B=\Phi-\chi-Wp$ gives

$$\Phi_B-\frac E2=Yp .$$

The distance of the barrier from midgap is thus set by the local stiffness. For $Y>0$ the slope lies between 0 and 1.

In the worked interface $t=0.559$ and $s=0.142$, so

$$Y=4-\frac{2(0.2236)(14.40)}{10}(3.900+0.142)=4-2.603=1.397\ \text{eV},$$

and $\gamma=1.397/(1.397+2.262)=0.382$, as before.

### Theorem 3: the two sensitivities

*With $T(t)=\sum'_{\mathbf n}e^{-2\pi nt}$ and $B(t)=C+s-2\pi tT$,*

$$\frac{\partial\gamma}{\partial\ln N}=-\frac{W\left[Y+(\sqrt N/\varepsilon)B\right]}{(Y+W)^2},\qquad
\frac{\partial\gamma}{\partial\ln d}=-\frac{W(Y-WT)}{(Y+W)^2}.$$

*Moreover $B(t)>0$ for every $t>0$. If $Y>0$, a higher bond density therefore always lowers $\gamma$ in this model. A longer bond lowers it if and only if $Y>WT$.*

*Proof of the derivatives.* Differentiating $s$ term by term gives $\mathrm ds/\mathrm dt=-2\pi T$. Since $t=d\sqrt N$, the derivative of $t$ is $t/2$ with respect to $\ln N$ and $t$ with respect to $\ln d$. Therefore

$$\frac{\partial Y}{\partial\ln N}=-\frac{\sqrt N}\varepsilon(C+s)+\frac{2\sqrt N}\varepsilon\,2\pi T\,\frac t2
=-\frac{\sqrt N}\varepsilon B,$$

$$\frac{\partial Y}{\partial\ln d}=\frac{2\sqrt N}\varepsilon\,2\pi tT=\frac{4\pi Nd}\varepsilon T=WT .$$

Both logarithmic derivatives of $W$ equal $W$. Inserting these into $\partial\gamma=(W\,\partial Y-Y\,\partial W)/(Y+W)^2$ gives the two formulas.

*Proof that $B>0$.* Notice that $B=\frac{\mathrm d}{\mathrm dt}[t(C+s)]$, and that $C+s=2\pi t-D$ by Lemma 5. With the definition of $D$,

$$B=4\pi t-\sum_{\mathbf n}{}'\left[\frac1n-\frac{n^2}{(n^2+t^2)^{3/2}}\right].$$

Since $(1+x)^{-3/2}\ge1-\tfrac32x$, each bracket is at most $3t^2/(2n^3)$. The square shell on which the larger of the two components of $\mathbf n$ has magnitude $k$ contains $8k$ points, all with $n\ge k$. Hence $\sum'n^{-3}\le\sum_k8k/k^3=4\pi^2/3$, and

$$B\ge4\pi t-2\pi^2t^2=2\pi t(2-\pi t),$$

which is positive for $t<2/\pi$.

For $t\ge1/2$ use $B\ge C-2\pi tT$. Each term of $tT$ decreases with $t$ there, because $te^{-2\pi nt}$ falls once $t>1/(2\pi n)$. It is enough to bound $2\pi tT$ at $t=1/2$. The same shells give $T\le\sum_k8k\,q^k=8q/(1-q)^2$ with $q=e^{-\pi}$, which is below 0.4. Then $2\pi tT<0.4\pi<1.3$, less than $C$. The two ranges overlap and cover all $t>0$. $\square$

### What the two parameters do

Density acts in two ways with the same sign. It strengthens the dipole layer through $W$, and it lowers the local stiffness because charges on a denser lattice gain more from their discrete arrangement. In the limit $N\to0$ at fixed $d$, $W$ vanishes and $\kappa\to-2/(\varepsilon d)$, so $\gamma\to1$ provided $E>2/(\varepsilon d)$.

Length acts in two ways with opposite signs. It increases $W$, which lowers $\gamma$, but it also raises the local stiffness, because $s(t)$ falls as the two planes move apart. Both changes increase $E+\kappa=Y+W$, so less charge moves. In the worked interface $\kappa$ grows by 2.61 eV per unit of $\ln d$. Of this, 1.15 eV comes from the weaker attraction inside each bond and 1.46 eV from the weaker attraction between opposite charges of different bonds. For the worked interface $T=0.154$ and $B=3.50$, which gives

$$\frac{\partial\gamma}{\partial\ln N}=-\frac{2.262\,(1.397+1.127)}{3.659^2}=-0.43,$$

$$\frac{\partial\gamma}{\partial\ln d}=-\frac{2.262\,(1.397-0.349)}{3.659^2}=-0.18 .$$

Finite differences of the direct lattice sums agree with both values. Holding $\kappa$ fixed would have given $-0.62$ for each. A one-percent increase in density thus lowers $\gamma$ by about 0.004, and the same relative increase in length by about 0.002. Over a wider range, raising $N$ from 0.03 to 0.07 Å$^{-2}$ takes $\gamma$ from 0.58 to 0.24, while raising $d$ from 2.0 to 3.5 Å takes it from 0.42 to 0.32.

**Corollary (reversal for short bonds).** *For $t\ll1$ the length at which the trend with $d$ reverses is, to leading order, $d_*=4/(\varepsilon E)$.*

*Proof.* The definition of $D$ and Lemma 5 give $C+s=1/t+2\pi t+O(t^2)$. Differentiation gives $2\pi T=1/t^2-2\pi+O(t)$. Therefore

$$Y=E-\frac2{\varepsilon d}-W+\dots,\qquad WT=\frac2{\varepsilon d}-W+\dots$$

The terms $W$ cancel in the difference, leaving $Y-WT=E-4/(\varepsilon d)+\dots$, which vanishes at $d_*$. $\square$

Here $d_*=4(14.40)/(10\times4)=1.44$ Å. The full condition $Y=WT$ gives 1.56 Å, where $\gamma$ reaches 0.433. Just below this length a longer bond makes the barrier more sensitive to the metal. The position of the reversal depends on treating the metal side as isolated point charges (A2, A4). If a conducting plane carries the counter-charge instead, the reversal moves to 0.36 Å, far below any bond length.

The near-neighbour estimate of Remark 3 also reverses. Differentiating $1-W/(E+\kappa_{nn})$ shows that this happens when $E+4/(\varepsilon a)=4/(\varepsilon d)$, or $d=1.09$ Å. For very long bonds, with the other parameters of the worked interface, the estimate gives even the wrong sign of $\gamma$. Because $\kappa_{nn}$ lacks the capacitor term, it tends to a constant while $W$ grows, and $\gamma$ eventually becomes negative. In the full sum $s\to0$, so $Y$ tends to $E-2\sqrt N\,C/\varepsilon$. If that limit is positive, $\gamma$ falls towards zero as $1/d$ without crossing it. This limit is mathematical: the model contains no electron hopping, and nothing in it stops transfer along a bond too long to exist.

### Where the result fails

**Overscreening.** If $Y<0$ while $Y+W>0$, then $\gamma$ is negative. The relation $\Phi_B-E/2=Yp$ shows what happens. The energy gained from the discrete arrangement of charges exceeds the cost set by the gap, and the transfer carries the barrier past midgap. With the other parameters unchanged, $Y$ is negative for gaps below 2.60 eV. At $E=2$ eV the formula gives $\gamma=-0.36$. The transfer then exceeds one electron for $\Phi>5.66$ eV, outside the interval that fixed the parabola of Lemma 1.

**Loss of the uniform pattern.** Assumption A6 concerns more than $E+\kappa>0$. If the bonds carry different charges $p_{\mathbf R}$, the quadratic part of the energy is $\tfrac12\sum_{\mathbf R\mathbf R'}p_{\mathbf R}H_{\mathbf R\mathbf R'}p_{\mathbf R'}$ with

$$H_{\mathbf R\mathbf R}=E-\frac2{\varepsilon d},\qquad
H_{\mathbf R\mathbf R'}=\frac2\varepsilon\left(\frac1{|\mathbf R-\mathbf R'|}-\frac1{\sqrt{|\mathbf R-\mathbf R'|^2+d^2}}\right).$$

All eigenvalues of $H$ must be positive. The uniform pattern has eigenvalue $E+\kappa=3.66$ eV. Among patterns that repeat after eight spacings in each direction, the lowest eigenvalue is 2.64 eV and belongs to a checkerboard of alternating charge changes. The worked interface is therefore stable against all these patterns, and minimizing the energy over 64 independent bond charges leads back to the uniform solution. Since $E$ enters $H$ only as a multiple of the unit matrix, lowering the gap lowers every eigenvalue equally. For gaps below $4-2.64=1.36$ eV the uniform pattern is unstable against a checkerboard change. The quadratic energy then has no minimum, so A6 fails and Theorem 1 does not apply.

Both thresholds rest on point charges, a single screening constant, band energies used as site energies, and the neglect of screening by the metal in A2 and A4. The last point matters. If the metal is a conducting plane at $z=0$, each semiconductor charge has an image at $z=-d$ and the step is still $Wp$. The Coulomb sum becomes $\kappa=(\sqrt N/\varepsilon)D(2t)$, so $Y=E-(\sqrt N/\varepsilon)[C+s(2t)]$. The worked interface then has $\gamma=0.55$ instead of 0.38, sensitivities $-0.30$ to $\ln N$ and $-0.25$ to $\ln d$, and overscreening only for gaps below 1.26 eV.

Common semiconductors fall in the failing range of the point-charge model. Take one bond per atom of a (100) face, $d=2.5$ Å and the bulk optical dielectric constant. Silicon ($E=1.12$ eV, $\varepsilon=11.7$, $N=0.068$ Å$^{-2}$) and germanium then violate A6, and GaAs ($E=1.42$ eV, $\varepsilon=10.9$, $N=0.063$ Å$^{-2}$) gives $\gamma=-0.88$. Doubling $\varepsilon$ gives $-0.13$ for silicon and $0.07$ for GaAs. Measured slopes for these materials are small and positive, so the numbers of this model are not predictions for real contacts. Real bond charge is spread over a length comparable with $d$, which alters the interactions at short distance. Where this matters, $\kappa$ must be found from interactions between extended charges. If the shapes of the two charge distributions do not change with $p$, the energy remains quadratic and Lemma 3 keeps its form with the new $\kappa$. Lemma 4 then also keeps its form, with $d$ as the distance between the two centres of charge along the normal, because the potential step depends only on the dipole moment per area. The numerical output below lists values for point charges only, with $\kappa$ from the full lattice sum and from the near-neighbour estimate.

## Table of computed values

```
Coulomb constant e^2/(4 pi eps0) = 14.3996 eV angstrom
gap = 4.00 eV, affinity = 3.00 eV, eps = 10.0
bond density N = 0.050 1/angstrom^2 = 5.00e+14 1/cm^2
bond length d = 2.50 angstrom, spacing a = 4.472 angstrom
t = d sqrt(N) = 0.5590 (no unit)
lattice constant C = 3.900265, s(t) = 0.1423, T(t) = 0.1543
capacitor term W = 2.2619 eV
local stiffness Y = 1.3967 eV
full kappa = -0.3414 eV
gap + kappa = 3.6586 eV
gamma, full lattice sum = 0.3818
near-neighbour kappa = 0.1360 eV
gamma, near-neighbour kappa = 0.4531
Phi = 4.0 eV: p = -0.2733 electrons, step = -0.6182 eV, no-dipole = 1.00 eV, barrier = 1.6182 eV
Phi = 4.5 eV: p = -0.1367 electrons, step = -0.3091 eV, no-dipole = 1.50 eV, barrier = 1.8091 eV
Phi = 5.0 eV: p = +0.0000 electrons, step = +0.0000 eV, no-dipole = 2.00 eV, barrier = 2.0000 eV
Phi = 5.5 eV: p = +0.1367 electrons, step = +0.3091 eV, no-dipole = 2.50 eV, barrier = 2.1909 eV
Phi = 6.0 eV: p = +0.2733 electrons, step = +0.6182 eV, no-dipole = 3.00 eV, barrier = 2.3818 eV
d gamma / d ln N = -0.4265, finite difference -0.4265
d gamma / d ln d = -0.1771, finite difference -0.1770
smallest density bracket, t = 0.05 to 3: 0.5945
d = 2.5 angstrom, N = 0.03 1/angstrom^2: gamma = 0.5813, near-neighbour 0.6471
d = 2.5 angstrom, N = 0.04 1/angstrom^2: gamma = 0.4740, near-neighbour 0.5476
d = 2.5 angstrom, N = 0.05 1/angstrom^2: gamma = 0.3818, near-neighbour 0.4531
d = 2.5 angstrom, N = 0.06 1/angstrom^2: gamma = 0.3028, near-neighbour 0.3627
d = 2.5 angstrom, N = 0.07 1/angstrom^2: gamma = 0.2352, near-neighbour 0.2757
N = 0.05 1/angstrom^2, d = 1.3 angstrom: gamma = 0.4184, near-neighbour 0.6172
N = 0.05 1/angstrom^2, d = 1.5 angstrom: gamma = 0.4328, near-neighbour 0.5970
N = 0.05 1/angstrom^2, d = 2.0 angstrom: gamma = 0.4160, near-neighbour 0.5297
N = 0.05 1/angstrom^2, d = 2.5 angstrom: gamma = 0.3818, near-neighbour 0.4531
N = 0.05 1/angstrom^2, d = 3.0 angstrom: gamma = 0.3474, near-neighbour 0.3729
N = 0.05 1/angstrom^2, d = 3.5 angstrom: gamma = 0.3167, near-neighbour 0.2908
trend with d reverses at d = 1.559 angstrom, gamma = 0.4334
near-neighbour reversal at d = 1.089 angstrom
lowest hardness eigenvalue (checkerboard) = 2.6420 eV
gamma is negative for gaps below 2.6033 eV
uniform pattern is unstable for gaps below 1.3580 eV
gap = 2.0 eV, other inputs unchanged: gamma = -0.3637
```
